# Gallium-vacancy interdiffusion: response to electron density and As4 pressure

## Problem

A GaAs/AlGaAs layer structure is annealed in arsenic vapour. Aluminium and gallium change places through vacancies on their common sublattice. These vacancies are dilute, triply negative, and in equilibrium with the free electrons and with As$_4$ vapour. Let $n$ be the free-electron density at the anneal temperature, $P$ the partial pressure of As$_4$, and $D$ the interdiffusion coefficient at a given composition.

(a) Derive how $D$ depends on $n$ and $P$ at fixed temperature.

(b) By what factor does $D$ change when $n$ rises tenfold and $P$ rises sixteenfold?

(c) A 10 nm GaAs well lies between thick barriers with aluminium fraction 0.30. It is annealed for 10 h at 1100 K. Initially $n=1.5\times10^{17}$ cm$^{-3}$, $P=40$ Torr and $D=5\times10^{-20}$ cm$^2$/s. Compare the mixing under these conditions with that after the changes in (b).

(d) How does the answer to (b) change if some vacancies are doubly negative, if the donor density rather than $n$ is raised tenfold, or if the total arsenic pressure rather than $P$ is raised sixteenfold?

(e) For the example, estimate the corrections to the ideal law from electron degeneracy and carrier screening, and check that the vacancy charge is negligible.

Treat the vapour as ideal and, until (e), the electrons as non-degenerate. The jump rate of an atom into a neighbouring vacancy is held fixed, and $n$ changes by the same factor throughout the mixing region.

## Solution

### (a) The vacancy population

**The vapour.** For $N$ molecules in volume $V$, the partition function is $Z=(\zeta V)^N/N!$, where $\zeta$ depends on temperature alone. With $F=-kT\ln Z$ and $d\ln N!/dN\simeq\ln N$,

$$
\mu_{\mathrm{As_4}}=\left(\frac{\partial F}{\partial N}\right)_{T,V}
=-kT\ln\frac{\zeta V}{N}=-kT\ln\frac{\zeta kT}{P}.
$$

The last step uses $PV=NkT$. At fixed temperature, therefore, $\mu_{\mathrm{As_4}}=\text{const}+kT\ln P$.

**The solid.** One As$_4$ molecule supplies four arsenic atoms, so equilibrium requires $\mu_{\mathrm{As}}=\mu_{\mathrm{As_4}}/4$. Adding a gallium and an arsenic atom together extends the crystal by one formula unit, so

$$
\mu_{\mathrm{Ga}}+\mu_{\mathrm{As}}=\mu_{\mathrm{GaAs}} .
$$

At fixed temperature and composition the right side is constant, apart from the very small effect of these pressures on the solid. Hence

$$
\mu_{\mathrm{Ga}}=\text{const}-\frac{kT}{4}\ln P .
$$

More arsenic in the vapour lowers the chemical potential of gallium, which makes it easier to remove a gallium atom from its site.

**The vacancy.** To form V$_{\mathrm{Ga}}^{3-}$, one gallium atom goes to a reservoir at $\mu_{\mathrm{Ga}}$ and three electrons are taken from a reservoir at $\mu_e$. The free-energy cost, without the entropy of placing the vacancy, is

$$
\Delta=g+\mu_{\mathrm{Ga}}-3\mu_e ,
$$

where $g$ is fixed by temperature and composition. The signs follow the transfers: the gallium reservoir gains a particle and the electron reservoir loses three.

The removed gallium atom can be returned to the crystal together with an arsenic atom from the vapour, as a new formula unit. This costs nothing, because $\mu_{\mathrm{Ga}}+\mu_{\mathrm{As}}=\mu_{\mathrm{GaAs}}$, so the number of atoms on the sublattice can be held fixed while vacancies are added. With $N_a$ atoms and $v$ vacancies on the sublattice there are $(N_a+v)!/(N_a!\,v!)$ arrangements. Thus

$$
G(v)=v\Delta-kT\ln\frac{(N_a+v)!}{N_a!\,v!}.
$$

For large numbers, the derivative of the logarithm with respect to $v$ is $\ln(N_a+v)-\ln v$. Setting $dG/dv=0$ gives

$$
\Delta=kT\ln\frac{N_a+v}{v},
\qquad
x_V\equiv\frac{v}{N_a+v}=e^{-\Delta/kT}.
$$

**The electrons.** Without degeneracy, $n=N_c e^{(\mu_e-E_c)/kT}$, where $E_c$ is the conduction-band edge and $N_c$ the effective density of states. Hence $e^{3\mu_e/kT}=e^{3E_c/kT}(n/N_c)^3$. Inserting this and $\mu_{\mathrm{Ga}}$ into $x_V$,

$$
x_V=K\,n^3P^{1/4},
$$

with $K$ fixed by temperature and composition. The same law follows from mass action for

$$
\tfrac14\mathrm{As_4(g)}+3e^-\rightleftharpoons
\mathrm{As_{As}}+\mathrm{V_{Ga}^{3-}} .
$$

A quarter of a molecule adds one arsenic site, and the crystal structure then supplies one gallium site, which is empty.

**From vacancies to diffusion.** Consider first Al and Ga atoms with equal jump rates. Each site has 12 neighbours on the fcc sublattice, at squared distance $a^2/2$, where $a$ is the cubic lattice constant. A neighbour is vacant with probability $x_V$, and the atom then jumps into it at rate $w$. The total jump rate is $12wx_V$. Successive jumps are correlated, because an atom that has just moved has a vacancy behind it. A factor $f$ accounts for this in the mean square displacement:

$$
D=\frac16\,f\,(12wx_V)\frac{a^2}{2}=f\,x_V a^2w .
$$

If Al and Ga jump at different rates, the coefficients relating atomic fluxes to forces still scale with $x_V$ at fixed composition, since dilute vacancies act independently. Multiplying all these coefficients by one number multiplies $D$ by that number. In either case

$$
\boxed{D\propto n^3P^{1/4}\quad\text{at fixed temperature and composition.}}
$$

Proportionality to $x_V$ was tested by a random walk on 512 fcc sites with periodic boundaries. Going from one to four vacancies over the same physical time raised the atomic diffusion coefficient by a factor of 4.002, while $f$ was 0.785 in both cases. The exact value for an infinite fcc lattice is 0.7815; the small box and finite run account for the half-percent difference, which does not affect the estimates below.

### (b) The requested factor

Let 1 and 2 denote the initial and final conditions. The constants cancel in the ratio:

$$
\frac{D_2}{D_1}=\left(\frac{n_2}{n_1}\right)^3
\left(\frac{P_2}{P_1}\right)^{1/4}
=10^3\times16^{1/4}=1000\times2=2000 .
$$

**The interdiffusion coefficient rises by a factor of 2000.** The electrons supply a factor 1000 because each vacancy captures three of them. The pressure supplies 2 because each vacancy uses a quarter of an As$_4$ molecule.

The vacancy law was also tested by summing explicitly over vacancy numbers in a crystal with $10^5$ gallium atoms. The Fermi level came from numerical Fermi–Dirac integrals. For a dilute electron gas taken from $10^{13}$ to $10^{14}$ cm$^{-3}$, with $P$ taken from 40 to 640 Torr, the vacancy fraction rose by a factor of 2000.05.

### (c) Mixing of the well

The final conditions are $n_2=1.5\times10^{18}$ cm$^{-3}$ and $P_2=640$ Torr. The new coefficient is

$$
D_2=2000\times5\times10^{-20}
=1.0\times10^{-16}\ \mathrm{cm^2/s},
$$

or $1.0\times10^{-20}$ m$^2$/s. With $t=36\,000$ s,

$$
\sqrt{D_1t}=\sqrt{1.8\times10^{-15}\ \mathrm{cm^2}}=0.42\ \mathrm{nm},
\qquad
\sqrt{D_2t}=\sqrt{3.6\times10^{-12}\ \mathrm{cm^2}}=19\ \mathrm{nm}.
$$

The length grows by $\sqrt{2000}=44.7$, not by 2000.

For the profile, take $D$ as uniform across the structure. Let $b$ be the well width, $c_b$ the barrier aluminium fraction, and $x=0$ the well centre. The initial profile is $c_b$ everywhere minus a block of height $c_b$ and width $b$. The uniform part does not change, and the block spreads with the Gaussian kernel of the diffusion equation:

$$
c(0,t)=c_b\left[1-\int_{-b/2}^{b/2}
\frac{e^{-x^2/(4Dt)}}{\sqrt{4\pi Dt}}\,dx\right].
$$

Substituting $u=x/(2\sqrt{Dt})$, so that $dx=2\sqrt{Dt}\,du$, gives

$$
c(0,t)=c_b\left[1-\frac{2}{\sqrt\pi}
\int_0^{b/(4\sqrt{Dt})}e^{-u^2}du\right]
=c_b\left[1-\operatorname{erf}\frac{b}{4\sqrt{Dt}}\right].
$$

Initially the argument is $10/(4\times0.424)=5.9$, and the centre contains practically no aluminium. After the change it is $10/(4\times18.97)=0.132$, and

$$
c(0,t)=0.30\,[1-\operatorname{erf}(0.132)]\simeq0.26 .
$$

The first anneal softens the interfaces over only one or two nanometres. The second nearly removes the well. Since the profile depends on $Dt$, the mixing that took 10 h at $D_1$ takes $36\,000/2000=18$ s at $D_2$, provided that the new vacancy population is already established.

### (d) Three changes to the conditions

**Some vacancies are doubly negative.** Repeating (a) with $q$ captured electrons gives $x_q\propto n^qP^{1/4}$. Suppose a share $s$ of the initial vacancies has $q=2$, the rest have $q=3$, and both kinds jump at the same rate. Adding their contributions,

$$
\frac{D_2}{D_1}=2\left[100s+1000(1-s)\right].
$$

For $s=0.1$ the factor is 1820, and for $s=0.5$ it is 1100. The limits $s=0$ and $s=1$ give 2000 and 200. The triply negative state takes a growing share as $n$ rises, so the local slope of $\ln D$ against $\ln n$ moves from between 2 and 3 towards 3.

**The donors are raised tenfold.** Let $N_D$ be the net density of ionized donors and $p$ the hole density. If vacancy charge is neglected, neutrality gives $n=N_D+p$. With $np=n_i^2$, where $n_i$ is the intrinsic density,

$$
N_D=n-\frac{n_i^2}{n},
\qquad
n=\frac{N_D+\sqrt{N_D^2+4n_i^2}}{2}.
$$

The second relation is the positive root of $n^2-N_Dn-n_i^2=0$. The rough band parameters used here are a gap of 1.00 eV, a hole mass of 0.50 $m_e$, and these conduction valleys, with density-of-states masses that already include all equivalent valleys:

- $\Gamma$: mass 0.06 $m_e$, offset zero
- L: mass 0.55 $m_e$, offset 0.30 eV
- X: mass 0.85 $m_e$, offset 0.45 eV

They give $n_i=1.05\times10^{17}$ cm$^{-3}$ at 1100 K. The initial state is therefore only weakly n-type and needs $N_D=7.6\times10^{16}$ cm$^{-3}$. The final state needs $1.49\times10^{18}$ cm$^{-3}$, which is about 20 times as much.

If the donors are instead raised only tenfold, to $7.6\times10^{17}$ cm$^{-3}$, then $n=7.74\times10^{17}$ cm$^{-3}$. With the same pressure change,

$$
\frac{D_2}{D_1}=2\left(\frac{7.74}{1.50}\right)^3\simeq275 .
$$

This number is very sensitive to $n_i$, because the initial $N_D=n-n_i^2/n$ is a difference of comparable terms. A gap of 0.95 eV gives about 17 and a gap of 1.05 eV about 725. Temperature-dependent valley offsets (gap 1.02 eV, L 0.24 eV, X 0.54 eV, hole mass 0.53 $m_e$) give about 140.

For $N_D\gg n_i$ in both states, $n$ follows $N_D$ and the factor returns to 2000, provided that the vacancy charge stays negligible and the electrons non-degenerate. With the parameters used here these conditions cannot all be met. When the vacancy charge estimated in (e) and Fermi–Dirac statistics are included in the neutrality condition, the factor for tenfold donors peaks near 1500, for a starting $N_D$ of about $5\times10^{17}$ cm$^{-3}$, and falls at higher doping. By the ideal law the vacancy charge grows as $n^3$, so its share of the electron charge grows as $n^2$: the 1% found in (e) at $1.5\times10^{18}$ cm$^{-3}$ would become about 50% at $10^{19}$ cm$^{-3}$. The electrons are degenerate at that density, which raises the share further. The vacancies then hold $n$ below $N_D$: for $N_D=10^{19}$ cm$^{-3}$ the same estimate gives $n\simeq7\times10^{18}$ cm$^{-3}$. For $N_D\ll n_i$ in both, $n$ hardly changes and the pressure factor 2 remains.

**The total arsenic pressure is raised sixteenfold.** The vapour also contains As$_2$, through As$_4\rightleftharpoons2$As$_2$. Mass action gives $P_{\mathrm{As_2}}=\sqrt{K_2P}$. Take the rough value $K_2=1$ Torr. The initial total is $40+\sqrt{40}=46.3$ Torr. Sixteen times this is 741 Torr, so, in Torr,

$$
P+\sqrt P=741,\qquad P\simeq714 .
$$

The pressure factor becomes $(714/40)^{1/4}=2.06$ instead of 2. The difference is small because As$_4$ dominates and the exponent is small.

### (e) Corrections to the ideal law

**Degeneracy.** The Pauli principle makes the Fermi level rise faster with density than the Boltzmann relation predicts. Fermi–Dirac integrals over the three valleys place it 0.3615 eV below the $\Gamma$ edge initially and 0.1408 eV below it finally. With $kT=0.0948$ eV, the electron factor is

$$
\exp\left[\frac{3(0.3615-0.1408)}{0.0948}\right]\simeq1.08\times10^3 ,
$$

instead of $10^3$. Degeneracy alone raises the answer from 2000 to about 2160. The temperature-dependent valley offsets quoted in (d) give about 2100 instead.

**Screening.** Mobile carriers surround a charge with an opposite cloud, which lowers its free energy. In the linear, classical approximation, with permittivity $\varepsilon$, a charge of magnitude $qe$ has the potential $qe\,e^{-r/\lambda}/(4\pi\varepsilon r)$, where

$$
\lambda=\sqrt{\frac{\varepsilon kT}{e^2(n+p)}} .
$$

Subtracting the bare potential and letting $r\to0$ leaves the cloud's contribution, $-qe/(4\pi\varepsilon\lambda)$. Building the charge up from zero gives a factor one half. The free energy is therefore lowered by

$$
q^2u,\qquad u=\frac{e^2}{8\pi\varepsilon\lambda}.
$$

The vacancy gains $9u$, while the three electrons lose the $3u$ they had when free. The net gain is $6u$, so $x_V\propto n^3P^{1/4}e^{6u/kT}$. For relative permittivity 13, $\lambda$ falls from 17.4 to 6.7 nm and $u$ rises from 0.00318 to 0.00824 eV. The additional factor is

$$
\exp\left[\frac{6(0.00824-0.00318)}{0.0948}\right]\simeq1.38 .
$$

Multiplying both corrections into the ideal result gives about 3000. This counts mobile carriers only and is not a prediction for a doped crystal. The definition of $u$ gives $e^2/(4\pi\varepsilon)=2u\lambda\simeq0.11$ eV nm. The bare interaction of an electron with the triply charged vacancy therefore equals $kT$ at $3\times0.11/0.0948\simeq3.5$ nm. Closer in, the linear approximation fails, and this distance is half of the final $\lambda$. Solving the nonlinear Poisson–Boltzmann equation for the vacancy's cloud, with carriers excluded from a core of 0.4 to 0.8 nm, lowers the screening factor to about 1.13–1.19 and the combined result to about 2500. The classical treatment is also doubtful for $\Gamma$ electrons, whose thermal wavelength of 9 nm exceeds the final $\lambda$. The linear figure 1.38 is therefore an overestimate.

Fixed ionized donors are also left out, and they attract the vacancy. For a donor on the nearest gallium site, 0.40 nm away, the bare attraction is $3\times0.11/0.40\simeq0.8$ eV, more than $8kT$. Many vacancies may therefore sit beside donors. Such pairs can change the vacancy number by more than the two corrections above, and their jump rates differ from those of isolated vacancies. The ideal law and the figure 3000 apply to isolated vacancies.

**Vacancy charge.** Take rough values $a=0.565$ nm, a jump barrier of 1.7 eV and an attempt rate of $10^{13}$ s$^{-1}$. Then $w=1.63\times10^5$ s$^{-1}$, and

$$
x_V=\frac{D_2}{fa^2w}
=\frac{1.0\times10^{-16}}
{0.785\,(5.65\times10^{-8})^2\,(1.63\times10^5)}
\simeq2.45\times10^{-7},
$$

with lengths in cm. There are $4/a^3$ gallium sites per volume, so the vacancy density is about $5.4\times10^{15}$ cm$^{-3}$. Its charge is about 1% of the electron charge. This counts isolated vacancies only; adding nearest-neighbour donor pairs with a screened attraction raises the share to roughly 5%. This supports both the dilute limit and the neutrality condition in (d), but the estimate depends exponentially on the barrier: an increase of 0.2 eV raises the inferred vacancy density by $e^{0.2/0.0948}\simeq8$.

### Relation to real structures

Strong n-type doping is known to accelerate the thermal mixing of GaAs/AlGaAs layers. The starting $D$ and the material parameters are rough typical values, so the calculated profile illustrates the model and is not a measurement. In practice one sets the donor density rather than $n$, which here reduces the factor for a tenfold change from 2000 to somewhere between about ten and several hundred, depending on the rough band parameters. The band offsets also make $n$ change unevenly across the structure: with uniform doping and rough offsets, a tenfold rise in the barrier raises $n$ only about 8.5-fold in a 10 nm well, so the local factor there is nearer 1200–1400 than 2000. Vacancy equilibrium may also fail, because vacancies must arrive from a surface or another source. An isolated vacancy diffuses with $D_V=a^2w\simeq5\times10^{-10}$ cm$^2$/s, and $\sqrt{D_Vt}$ is about 1 µm in 18 s and 40 µm in 10 h. The new population at the source is 2000 times the old one, so even the weak tail of the diffusion profile matters. Only a well more than about six of these lengths deep, with no nearer source, keeps its old vacancy population. If the population does not change at all, $D$ does not change either, whatever the new equilibrium value. The factor 2000 thus applies to isolated vacancies that have equilibrated at the stated electron density and As$_4$ partial pressure. The main calculated values are collected in the numerical output.

## Computed values

```
temperature: 1100 K, kT = 0.0948 eV
electron density before, after: 1.50e+17, 1.50e+18 cm^-3
As4 pressure before, after: 40, 640 Torr
factor from electrons, formula: 1000.0
factor from pressure, formula: 2.000
total factor, formula: 2000.0
partition sum, dilute, electrons only: 1000.02
partition sum, dilute, pressure only: 2.00000
partition sum, dilute, both: 2000.05
walk: D(4 vacancies)/D(1 vacancy) = 4.002
walk: correlation factor, 1 and 4: 0.785, 0.785
D before, after: 5.00e-20, 1.00e-16 cm^2/s
anneal time: 10 h = 36000 s
well width: 10 nm, barrier Al: 0.30
sqrt(D t) before, after: 0.424, 18.97 nm
length ratio: 44.72
centre Al fraction before: 0.0000
centre Al fraction after: 0.2557
time for the old mixing at new D: 18.0 s
-- neglected effects (rough parameters) --
band gap: 1.00 eV, hole mass: 0.50 m_e
Gamma valley: mass 0.06 m_e, offset 0.00 eV
L valley: mass 0.55 m_e, offset 0.30 eV
X valley: mass 0.85 m_e, offset 0.45 eV
intrinsic density: 1.054e+17 cm^-3
Fermi level before: -0.3615 eV from Gamma edge
Fermi level after: -0.1408 eV from Gamma edge
degeneracy multiplies the factor by 1.081
total factor with degeneracy: 2163
relative permittivity: 13
screening length: 17.4, 6.7 nm
unit-charge gain: 0.00318, 0.00824 eV
screening multiplies the factor by 1.378
with degeneracy and screening: 2980
10% doubly negative at start: factor 1820
50% doubly negative at start: factor 1100
net donors needed before: 7.600e+16 cm^-3
net donors needed after: 1.493e+18 cm^-3
ratio of donors needed: 19.6
tenfold donors instead: n = 7.741e+17 cm^-3
tenfold donors instead: total factor 275
As2-As4 constant P(As2)^2/P(As4): 1.0 Torr
16x total pressure instead: As4 = 714 Torr
16x total pressure: pressure factor 2.056
lattice constant: 0.565 nm
jump barrier: 1.7 eV, attempt rate: 1e+13 1/s
jump rate to one neighbour: 1.626e+05 1/s
vacancy site fraction after: 2.45e-07
vacancy density after: 5.44e+15 cm^-3
vacancy charge / electron charge: 1.09 %
```
